# Gauss-Legendre quadrature of Casimir-Polder integrals: error and frequency scale: a numerical check

```python
"""
Result under test: Gauss-Legendre quadrature of the Casimir-Polder integral
    C6 = (3/pi) * integral_0^inf alpha_A(iw) alpha_B(iw) dw
after w = w0 (1+t)/(1-t).  For a level omega, x = omega/w0, the relative error
(exact - quadrature)/exact of integral dw/(omega^2+w^2) is
    delta_n ~ 4 rho^-(2n+1) sin((2n+1) psi),
    s = 2x/(1+x^2), rho = sqrt(1+s)+sqrt(s), sin(psi) = sqrt(s),
for fixed x and large n, with a correction of order 1/n relative to the
envelope 4 rho^-(2n+1).
n: number of points; w0: map scale; alpha(iw) = sum_i f_i/(omega_i^2+w^2).
Atomic units throughout.  The molecular example is LiH with TDHF response.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

MAX_POINTS = 120
LEGENDRE = {n: np.polynomial.legendre.leggauss(n)
            for n in range(1, MAX_POINTS + 1)}


def frequency_rule(n, w0):
    t, g = LEGENDRE[n]
    return w0 * (1 + t) / (1 - t), 2 * w0 * g / (1 - t)**2


def delta_direct(n, x):
    """Relative error for one Lorentzian, measured by quadrature (w0 = 1)."""
    w, weight = frequency_rule(n, 1.0)
    return 1 - np.sum(weight / (x**2 + w**2)) * 2 * x / np.pi


def pole_position(x):
    return (1j * x - 1) / (1j * x + 1)


def error_kernel(n, z, k_max=3000):
    """2 * sum_{k>n} 1/(k P_k(z) P_{k-1}(z)), from the Legendre recurrence."""
    z = np.atleast_1d(np.asarray(z, dtype=complex))
    previous, current = np.ones_like(z), z.copy()
    total = np.zeros_like(z)
    for k in range(1, k_max + 1):
        if k > n:
            total += 1 / (k * current * previous)
        following = ((2*k + 1) * z * current - k * previous) / (k + 1)
        growing = np.abs(current) < 1e60   # later terms are negligible
        previous = np.where(growing, current, previous)
        current = np.where(growing, following, current)
    return 2 * total


def delta_series(n, x):
    return -2 / np.pi * error_kernel(n, pole_position(x)).imag


def rho_of(x):
    s = 2 * x / (1 + x**2)
    return np.sqrt(1 + s) + np.sqrt(s)


def delta_asymptotic(n, x):
    s = 2 * x / (1 + x**2)
    return 4 * rho_of(x)**(-(2*n + 1)) * np.sin((2*n + 1)*np.arcsin(np.sqrt(s)))


# ---- Legendre identities and the error of a single Lorentzian ----
z_test = pole_position(1.7)
t4, g4 = LEGENDRE[4]
t_fine, g_fine = LEGENDRE[100]
coefficients = [0, 0, 0, 0, 1]
p4 = np.polynomial.legendre.legval
kernel_measured = np.log((z_test + 1)/(z_test - 1)) - np.sum(g4/(z_test - t4))
kernel_orthogonal = (np.sum(g_fine * p4(t_fine, coefficients)/(z_test - t_fine))
                     / p4(z_test, coefficients))
assert abs(kernel_measured - kernel_orthogonal) < 1e-12
assert abs(kernel_measured - error_kernel(4, z_test)[0]) < 1e-12
angles = 2 * np.pi * np.arange(40) / 40
laplace = np.mean((z_test + np.sqrt(z_test**2 - 1) * np.cos(angles))**4)
assert abs(laplace - p4(z_test, coefficients)) < 1e-12

for x in (0.2, 1.0, 3.0, 10.0):
    root = np.sqrt(pole_position(x)**2 - 1)
    zeta = max(pole_position(x) + root, pole_position(x) - root, key=abs)
    assert abs(abs(zeta) - rho_of(x)) < 1e-12
    for n in (3, 6, 10):
        assert abs(delta_direct(n, x) - delta_series(n, x)[0]) < 2e-13
        assert abs(delta_direct(n, x) - delta_direct(n, 1/x)) < 2e-13
    scaled = [n * abs(error_kernel(n, pole_position(x))[0]
              / (2*np.pi*zeta**(-(2*n + 1))) - 1) for n in (40, 80)]
    assert abs(scaled[1] / scaled[0] - 1) < 0.1   # correction falls as 1/n
for x in (1.0, 3.0):
    envelope = 4 * rho_of(x)**(-21)
    assert abs(delta_direct(10, x) - delta_asymptotic(10, x)) < 0.06 * envelope

# ---- Pair errors, including coincident levels ----
def pair_direct(n, a, b, w0):
    w, weight = frequency_rule(n, w0)
    integral = np.sum(weight / ((a*a + w*w) * (b*b + w*w)))
    return 1 - integral * 2 * a * b * (a + b) / np.pi


a, b = 0.2, 1.8
pair_formula = (b*delta_series(6, a/0.5)[0] - a*delta_series(6, b/0.5)[0])/(b-a)
assert abs(pair_direct(6, a, b, 0.5) - pair_formula) < 1e-12
x, step = 1.5, 1e-4
slope = (delta_series(6, x + step)[0] - delta_series(6, x - step)[0])/(2*step)
assert abs(pair_direct(6, x, x, 1) - (delta_series(6, x)[0] - x*slope)) < 1e-9
for n in (4, 8):
    assert abs(pair_direct(n, 1, 1, 1) - delta_direct(n, 1)) < 1e-13

# ---- Convergence rates for two different one-level systems, in high precision ----
# Only their cross product is integrated; there are no equal-level pairs.
mp.mp.dps = 50


def precise_rule(n):
    result = []
    for start in LEGENDRE[n][0]:
        t = mp.mpf(float(start))
        for iteration in range(3):
            previous, current = mp.mpf(1), t
            for k in range(1, n):
                previous, current = current, ((2*k+1)*t*current-k*previous)/(k+1)
            derivative = n * (previous - t * current) / (1 - t*t)
            if iteration < 2:
                t -= current / derivative
        result.append((t, 2 / ((1 - t*t) * derivative**2)))
    return result


orders = np.arange(20, 51)
precise_rules = {int(n): precise_rule(int(n)) for n in orders}
a_mp, b_mp = mp.mpf(1)/5, mp.mpf(9)/5
exact_pair = mp.pi / (2*a_mp*b_mp*(a_mp+b_mp))
rate_rows = []
for w0 in (0.3, 0.6, 1.2):
    logs = []
    for n in orders:
        total = mp.mpf(0)
        for t, g in precise_rules[int(n)]:
            w = mp.mpf(w0) * (1+t)/(1-t)
            total += 2*mp.mpf(w0)*g/(1-t)**2/((a_mp**2+w*w)*(b_mp**2+w*w))
        logs.append(float(mp.log(abs(1 - total/exact_pair))))
    measured_rate = -np.polyfit(orders, logs, 1)[0]
    predicted_rate = 2 * np.log(min(rho_of(a/w0), rho_of(b/w0)))
    assert abs(measured_rate / predicted_rate - 1) < 0.05
    rate_rows.append((w0, measured_rate, predicted_rate))
assert rate_rows[1][1] > 1.15 * max(rate_rows[0][1], rate_rows[2][1])

# ---- LiH: restricted Hartree-Fock and singlet TDHF response ----
bond = 3.0
lithium = ([[0, [0.02*2.5**k, 1.0]] for k in range(12)]
           + [[1, [0.02*3.0**k, 1.0]] for k in range(7)]
           + [[2, [e, 1.0]] for e in (0.06, 0.2)])
hydrogen = ([[0, [0.04*3.0**k, 1.0]] for k in range(8)]
            + [[1, [0.05*3.0**k, 1.0]] for k in range(4)])
mol = gto.M(atom=[['Li', (0, 0, 0)], ['H', (0, 0, bond)]], unit='Bohr',
            basis={'Li': lithium, 'H': hydrogen}, verbose=0)


def run_hartree_fock(core=None, density=None):
    field = scf.RHF(mol)
    field.conv_tol, field.conv_tol_grad, field.max_cycle = 1e-11, 1e-7, 100
    if core is not None:
        field.get_hcore = lambda *args: core
    field.kernel(dm0=density)
    assert field.converged
    return field


hf = run_hartree_fock()
n_occ = mol.nelectron // 2
occ, vir = hf.mo_coeff[:, :n_occ], hf.mo_coeff[:, n_occ:]
n_vir = vir.shape[1]
size = n_occ * n_vir
eri = mol.intor('int2e', aosym='s8')
ovov = ao2mo.general(eri, (occ, vir, occ, vir), compact=False)
ovov = ovov.reshape(n_occ, n_vir, n_occ, n_vir)
oovv = ao2mo.general(eri, (occ, occ, vir, vir), compact=False)
oovv = oovv.reshape(n_occ, n_occ, n_vir, n_vir).transpose(0, 2, 1, 3)
crossed = ovov.transpose(0, 3, 2, 1)
gaps = (hf.mo_energy[None, n_occ:] - hf.mo_energy[:n_occ, None]).ravel()
sum_matrix = np.diag(gaps) + (4*ovov - oovv - crossed).reshape(size, size)
diff_matrix = np.diag(gaps) + (crossed - oovv).reshape(size, size)
position = mol.intor('int1e_r')
dipoles = np.array([(occ.T @ r @ vir).ravel() for r in position])

values, vectors = np.linalg.eigh(diff_matrix)
assert values.min() > 0
diff_root = (vectors * np.sqrt(values)) @ vectors.T
diff_inverse = (vectors / values) @ vectors.T
squares, modes = np.linalg.eigh(diff_root @ sum_matrix @ diff_root)
assert squares.min() > 0
strengths = 4 * np.mean((dipoles @ diff_root @ modes)**2, axis=0)
bright = strengths > 1e-10
omega, strength = np.sqrt(squares[bright]), strengths[bright]


def alpha_levels(w):
    return np.sum(strength / (omega**2 + np.asarray(w)[:, None]**2), axis=1)


def alpha_solve(w):
    solution = np.linalg.solve(sum_matrix + w*w*diff_inverse, dipoles.T)
    return 4 * np.sum(dipoles.T * solution) / 3


alpha_static = alpha_solve(0.0)
field_size, finite_alpha = 2e-4, []
for r in position:
    means = []
    for sign in (1, -1):
        shifted = run_hartree_fock(hf.get_hcore() + sign*field_size*r,
                                   hf.make_rdm1())
        means.append(np.sum(shifted.make_rdm1() * r))
    finite_alpha.append(-(means[0] - means[1]) / (2*field_size))
alpha_field = np.mean(finite_alpha)
assert abs(alpha_field / alpha_static - 1) < 1e-3

oi, oj = omega[:, None], omega[None, :]
c6_exact = 1.5 * np.sum(strength[:, None]*strength[None, :]/(oi*oj*(oi+oj)))
omega_eff = 4 * c6_exact / (3 * alpha_static**2)
omega_geometric = np.sqrt(omega.min() * omega.max())


def c6_error(n, w0):
    w, weight = frequency_rule(n, w0)
    return 1 - 3/np.pi*np.sum(weight*alpha_levels(w)**2)/c6_exact


nodes, weights = frequency_rule(16, omega_eff)
c6_solve = 3/np.pi*sum(g*alpha_solve(w)**2 for w, g in zip(nodes, weights))
assert abs(c6_solve / c6_exact - 1) < 1e-5

# Error predicted from the complex poles.  Opposite small shifts regularize
# coincident levels; their first-order effect cancels in the symmetric sum.
predicted_errors = {}
shift = 1e-4
for n in (4, 8):
    low, high = omega*(1-shift), omega*(1+shift)
    e_low = np.pi/(2*low)*delta_series(n, low/omega_eff)
    e_high = np.pi/(2*high)*delta_series(n, high/omega_eff)
    pairs = ((e_low[:, None] - e_high[None, :])
             / (high[None, :]**2 - low[:, None]**2))
    predicted_errors[n] = 3/np.pi*(strength @ pairs @ strength)/c6_exact
    observed = c6_error(n, omega_eff)
    assert abs(predicted_errors[n] - observed) < 2e-3*abs(observed) + 1e-10

scan = np.geomspace(0.03, 30, 181)
worst = np.array([max(abs(c6_error(n, w0)) for n in range(8, 12))
                  for w0 in scan])
best_w0 = scan[np.argmin(worst)]
assert 0.25 < best_w0/omega_eff < 4
assert abs(c6_error(10, omega_geometric)) > 30*abs(c6_error(10, omega_eff))


def points_needed(w0, target=1e-6):
    failures = [n for n in range(1, MAX_POINTS+1) if abs(c6_error(n, w0)) > target]
    return max(failures) + 1


# ---- Numbers for the text ----
print("Relative error means (exact - quadrature)/exact")
print(f"Best single-level rho = {rho_of(1.0):.6f}; rho^2 = {rho_of(1.0)**2:.6f}")
for n in (1, 2, 4, 8):
    print(f"x=1, n={n}: delta measured {delta_direct(n, 1):.5e}, "
          f"asymptotic {delta_asymptotic(n, 1):.5e}")
for x in (3.0, 10.0):
    print(f"x={x:g}: rho={rho_of(x):.5f}; n=10 delta measured "
          f"{delta_direct(10, x):.4e}, asymptotic {delta_asymptotic(10, x):.4e}")
print(f"Two different one-level systems: levels {a:.1f} and {b:.1f} hartree")
for w0, measured, predicted in rate_rows:
    print(f"w0={w0:.1f} hartree: log-error decay per point measured "
          f"{measured:.4f}, predicted {predicted:.4f}")
print(f"LiH bond length = {bond:.1f} bohr; basis functions = {mol.nao}")
print(f"LiH RHF energy = {hf.e_tot:.6f} hartree")
print(f"Bright response levels = {len(omega)}; strength sum = {strength.sum():.4f}")
print(f"Lowest, highest bright level = {omega.min():.5f}, {omega.max():.2f} hartree")
print(f"Static mean polarizability: TDHF {alpha_static:.4f}, "
      f"finite field {alpha_field:.4f} bohr^3")
print(f"C6 from level double sum = {c6_exact:.5f} hartree bohr^6")
print(f"C6 from 16 linear-response nodes = {c6_solve:.5f} hartree bohr^6")
hartree_ev = physical_constants['Hartree energy in eV'][0]
bohr_angstrom = physical_constants['Bohr radius'][0] * 1e10
print(f"C6 converted = {c6_exact*hartree_ev*bohr_angstrom**6:.4f} eV angstrom^6")
print(f"Effective frequency 4 C6/(3 alpha0^2) = {omega_eff:.5f} hartree")
print(f"Geometric-mean frequency = {omega_geometric:.4f} hartree")
print(f"Best scanned w0 for worst error over n=8..11 = {best_w0:.4f} hartree")
print(f"Worst error there = {worst.min():.3e}")
for n in (4, 8):
    print(f"LiH n={n}, w0=effective: error observed {c6_error(n, omega_eff):.5e}, "
          f"pole formula {predicted_errors[n]:.5e}")
print("LiH signed relative C6 errors; w0 in hartree")
for w0 in (0.05, 0.1, omega_eff, 0.5, 1.0, 2.0, omega_geometric):
    entries = ", ".join(f"n={n}: {c6_error(n, w0):.2e}" for n in (4, 8, 12, 16))
    print(f"w0={w0:.4f}: {entries}")
for name, w0 in (("effective", omega_eff), ("best scanned", best_w0),
                 ("geometric mean", omega_geometric)):
    needed = points_needed(w0)
    label = str(needed) if needed <= MAX_POINTS else f"more than {MAX_POINTS}"
    print(f"Points for error below 1e-6 from there to n={MAX_POINTS}, "
          f"{name} w0: {label}")
print("all good")
```

Running it gives:

```
Relative error means (exact - quadrature)/exact
Best single-level rho = 2.414214; rho^2 = 5.828427
x=1, n=1: delta measured -2.73240e-01, asymptotic -2.84271e-01
x=1, n=2: delta measured 4.50703e-02, asymptotic 4.87732e-02
x=1, n=4: delta measured 1.38075e-03, asymptotic 1.43575e-03
x=1, n=8: delta measured 1.21865e-06, asymptotic 1.24415e-06
x=3: rho=2.03951; n=10 delta measured -3.0895e-07, asymptotic -3.0303e-07
x=10: rho=1.53954; n=10 delta measured -1.0524e-04, asymptotic -1.1927e-04
Two different one-level systems: levels 0.2 and 1.8 hartree
w0=0.3 hartree: log-error decay per point measured 1.0813, predicted 1.0850
w0=0.6 hartree: log-error decay per point measured 1.4281, predicted 1.4254
w0=1.2 hartree: log-error decay per point measured 1.0813, predicted 1.0850
LiH bond length = 3.0 bohr; basis functions = 63
LiH RHF energy = -7.986407 hartree
Bright response levels = 114; strength sum = 4.0000
Lowest, highest bright level = 0.14940, 1594.39 hartree
Static mean polarizability: TDHF 23.9917, finite field 23.9920 bohr^3
C6 from level double sum = 101.31369 hartree bohr^6
C6 from 16 linear-response nodes = 101.31369 hartree bohr^6
C6 converted = 60.5377 eV angstrom^6
Effective frequency 4 C6/(3 alpha0^2) = 0.23468 hartree
Geometric-mean frequency = 15.4338 hartree
Best scanned w0 for worst error over n=8..11 = 0.3117 hartree
Worst error there = 1.265e-06
LiH n=4, w0=effective: error observed -2.27424e-03, pole formula -2.27424e-03
LiH n=8, w0=effective: error observed 5.01290e-06, pole formula 5.01290e-06
LiH signed relative C6 errors; w0 in hartree
w0=0.0500: n=4: 2.94e-02, n=8: -3.48e-04, n=12: 1.41e-04, n=16: 2.33e-05
w0=0.1000: n=4: -3.74e-03, n=8: 1.62e-04, n=12: 1.02e-05, n=16: -1.31e-06
w0=0.2347: n=4: -2.27e-03, n=8: 5.01e-06, n=12: -3.15e-07, n=16: -1.22e-08
w0=0.5000: n=4: 1.21e-02, n=8: 3.37e-05, n=12: 4.87e-08, n=16: -5.03e-09
w0=1.0000: n=4: -4.69e-02, n=8: -4.24e-04, n=12: 7.97e-06, n=16: 6.27e-08
w0=2.0000: n=4: -6.92e-02, n=8: 5.17e-03, n=12: -2.68e-04, n=16: 1.28e-05
w0=15.4338: n=4: 9.40e-01, n=8: 3.92e-01, n=12: -5.05e-02, n=16: -5.67e-02
Points for error below 1e-6 from there to n=120, effective w0: 11
Points for error below 1e-6 from there to n=120, best scanned w0: 9
Points for error below 1e-6 from there to n=120, geometric mean w0: 53
all good
```
